\section*{Keyes softening of elastic constants by valley repopulation}

\textbf{Statement.} A shear strain that splits the conduction valleys moves electrons from raised valleys to lowered ones. This lowers the free energy at second order in the strain and therefore reduces the shear constant. With $D=\partial n/\partial\mu$ at constant temperature, summed over valleys and spin, the repopulation contributions are
\begin{equation}
\langle111\rangle\ \text{valleys:}\quad \delta C_{44}=-\frac{\Xi_u^2D}{9},\qquad \delta C_{11}=\delta C_{12}=0,
\end{equation}
\begin{equation}
\langle100\rangle\ \text{valleys:}\quad \delta\,\frac{C_{11}-C_{12}}{2}=-\frac{\Xi_u^2D}{6},\qquad \delta C_{44}=0 .
\end{equation}
In the degenerate limit $D=3n/(2E_F)$, and in the nondegenerate limit $D=n/(k_BT)$.

\textbf{Conventions and premises.} The strain tensor $e_{ij}$ is symmetric, and the engineering shears are $\gamma_{xy}=2e_{xy}$ and its cyclic partners. Densities refer to the undeformed volume. The cubic elastic free energy density is
\begin{equation}
F_{\rm el}=\tfrac12C_{11}\sum_ie_{ii}^2+C_{12}\sum_{i<j}e_{ii}e_{jj}+\tfrac12C_{44}\left(\gamma_{xy}^2+\gamma_{yz}^2+\gamma_{zx}^2\right).
\end{equation}
A valley on the axis $\hat{\mathbf k}_i$ shifts rigidly and linearly in the strain,
\begin{equation}
\varepsilon_i=\Xi_d\,\mathrm{tr}\,e+\Xi_u\,\hat{\mathbf k}_i\!\cdot e\cdot\hat{\mathbf k}_i ,
\end{equation}
with its density of states otherwise unchanged. The electrons are independent, their total density $n$ is fixed, and the valley populations are in equilibrium with the strain at temperature $T$.

\subsection*{Problem 1. Free energy of shifted valleys}
Valley $i$ holds the density $n_i(\mu-\varepsilon_i)$, and $N_i=\partial n_i/\partial\mu>0$ at zero strain. Find the free energy density to second order in the shifts at fixed $n$.

\textbf{Solution.} The result is
\begin{equation}
\delta F=\sum_i n_i\varepsilon_i-\frac12\sum_iN_i(\varepsilon_i-\bar\varepsilon)^2,\qquad
\bar\varepsilon=\frac{\sum_iN_i\varepsilon_i}{\sum_iN_i},
\end{equation}
where $n_i$ in the first sum is the unstrained density.

To prove it, let $\Omega_i(\mu-\varepsilon_i)$ be the grand potential density of valley $i$, so that $n_i=-\Omega_i'$ and $N_i=-\Omega_i''$. The free energy density is
\begin{equation}
F=\mu n+\sum_i\Omega_i(\mu-\varepsilon_i).
\end{equation}
Its derivative with respect to $\mu$ at fixed shifts is $n-\sum_in_i$, which vanishes because the total density is fixed. The physical $\mu$ is thus a stationary point of $F$.

Write $\mu=\mu_0+m$, where $\mu_0$ is the unstrained chemical potential. Expansion to second order gives
\begin{equation}
\delta F=mn-\sum_in_i(m-\varepsilon_i)-\frac12\sum_iN_i(m-\varepsilon_i)^2 .
\end{equation}
The terms linear in $m$ cancel, since $\sum_in_i=n$. Stationarity of the remaining quadratic form gives $m=\bar\varepsilon$ to first order. A second-order correction to $m$ changes $F$ at fourth order, because $F$ is stationary there. Inserting $m=\bar\varepsilon$ proves the result.

The populations change to first order by $\delta n_i=N_i(\bar\varepsilon-\varepsilon_i)$. These changes sum to zero. The quadratic term of $\delta F$ is negative unless all valleys shift equally, so repopulation can soften a strain mode or leave it unchanged, but cannot stiffen it.

\subsection*{Problem 2. Valleys on the $\langle111\rangle$ axes}
Four equivalent valleys have the axes $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. Find the changes of the three elastic constants.

\textbf{Solution.} The constant $C_{44}$ changes by $-\Xi_u^2D/9$, while $C_{11}$ and $C_{12}$ do not change.

Let $\sigma_{ix},\sigma_{iy},\sigma_{iz}=\pm1$ be the signs of the components of axis $i$. Then
\begin{equation}
\hat{\mathbf k}_i\!\cdot e\cdot\hat{\mathbf k}_i=\frac{\mathrm{tr}\,e}{3}+\frac13\left(\sigma_{ix}\sigma_{iy}\gamma_{xy}+\sigma_{iy}\sigma_{iz}\gamma_{yz}+\sigma_{iz}\sigma_{ix}\gamma_{zx}\right).
\end{equation}
Over the four valleys the sign products are
\begin{equation}
\sigma_x\sigma_y:(+,-,-,+),\qquad \sigma_y\sigma_z:(+,+,-,-),\qquad \sigma_z\sigma_x:(+,-,+,-).
\end{equation}
Each list sums to zero, and any two lists are orthogonal. The mean shift is therefore $\bar\varepsilon=(\Xi_d+\Xi_u/3)\,\mathrm{tr}\,e$, and
\begin{equation}
\sum_i(\varepsilon_i-\bar\varepsilon)^2=\frac{4\Xi_u^2}{9}\left(\gamma_{xy}^2+\gamma_{yz}^2+\gamma_{zx}^2\right).
\end{equation}
Equivalent valleys share $D$ equally, so $N_i=D/4$. The quadratic part of the free energy is
\begin{equation}
\delta F^{(2)}=-\frac12\,\frac{\Xi_u^2D}{9}\left(\gamma_{xy}^2+\gamma_{yz}^2+\gamma_{zx}^2\right).
\end{equation}
Comparison with $F_{\rm el}$ gives the stated changes. The first-order term of $\delta F$ is $n\bar\varepsilon$; it is linear in the strain and adds nothing to the second derivatives.

\subsection*{Problem 3. Valleys on the $\langle100\rangle$ axes}
Repeat the calculation for equivalent valleys on the three cubic axes.

\textbf{Solution.} The changes are
\begin{equation}
\delta C_{11}=-\frac{2\Xi_u^2D}{9},\qquad \delta C_{12}=+\frac{\Xi_u^2D}{9},\qquad \delta C_{44}=0 .
\end{equation}

Valleys at $\mathbf k$ and $-\mathbf k$ shift equally, so each axis carries the weight $D/3$. Now $\hat{\mathbf k}_i\!\cdot e\cdot\hat{\mathbf k}_i=e_{ii}$, which contains no shear $\gamma$. Relative to the mean, the shift is $\Xi_u(e_{ii}-\mathrm{tr}\,e/3)$. Hence
\begin{equation}
\delta F^{(2)}=-\frac{\Xi_u^2D}{6}\sum_i\left(e_{ii}-\frac{\mathrm{tr}\,e}{3}\right)^2
=-\frac{\Xi_u^2D}{9}\left(\sum_ie_{ii}^2-\sum_{i<j}e_{ii}e_{jj}\right).
\end{equation}
Comparison with $F_{\rm el}$ gives the three changes, and half the difference of the first two is
\begin{equation}
\delta\,\frac{C_{11}-C_{12}}{2}=-\frac{\Xi_u^2D}{6}.
\end{equation}
The bulk modulus $(C_{11}+2C_{12})/3$ receives no repopulation contribution, because $\delta C_{11}+2\delta C_{12}=0$. A uniform dilation shifts all valleys together and moves no electrons between them.

\subsection*{Problem 4. The thermodynamic density of states}
Each of $\nu$ valleys is parabolic with density-of-states mass $m_d$ and twofold spin degeneracy. Find $D$ at any temperature, and its two limits.

\textbf{Solution.} With $\eta=(\mu-E_c)/k_BT$, where $E_c$ is the unstrained band edge,
\begin{equation}
D=\frac{n}{k_BT}\,\frac{\mathcal F_{-1/2}(\eta)}{\mathcal F_{1/2}(\eta)},\qquad
n=N_c\,\mathcal F_{1/2}(\eta),\qquad
N_c=2\nu\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
The Fermi integrals are normalised as
\begin{equation}
\mathcal F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}}\qquad(j>-1).
\end{equation}

The expression for $n$ is the parabolic density of states integrated with the Fermi function. In this normalisation $d\mathcal F_{1/2}/d\eta=\mathcal F_{-1/2}$. Since $d\eta=d\mu/k_BT$, the formula for $D$ follows.

For $\eta\to-\infty$ both integrals tend to $e^\eta$, so $D\to n/(k_BT)$. For $\eta\to+\infty$ the Fermi function tends to a step, and
\begin{equation}
\frac{\mathcal F_{-1/2}}{\mathcal F_{1/2}}\to\frac{\eta^{1/2}/\Gamma(3/2)}{\eta^{3/2}/\Gamma(5/2)}=\frac{3}{2\eta}.
\end{equation}
In this limit $\eta k_BT\to E_F$, the Fermi energy measured from the band edge, so that
\begin{equation}
D\to\frac{3n}{2E_F},\qquad E_F=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2n}{\nu}\right)^{2/3}.
\end{equation}

The classical value is also an upper bound at every temperature $T>0$. The Fermi function $f$ obeys $\partial f/\partial\mu=f(1-f)/k_BT<f/k_BT$. Integration over the density of states gives $D<n/(k_BT)$. Pauli blocking thus reduces the softening below its classical value at the same $n$ and $T$.

\subsection*{Problem 5. The degenerate limit from an energy balance}
At $T=0$ a shear $\gamma_{xy}=\gamma>0$ raises two of the four $\langle111\rangle$ valleys by $\Delta=\Xi_u\gamma/3$ and lowers the other two by $\Delta$, with $\Xi_u>0$. Recover $\delta C_{44}$ by minimising the energy over the population imbalance, and find the shear at which the raised valleys empty.

\textbf{Solution.} The softening and the emptying shear are
\begin{equation}
\delta C_{44}=-\frac{\Xi_u^2n}{6E_F},\qquad \gamma_e=\frac{3E_F}{2^{1/3}\,\Xi_u}.
\end{equation}

Let the lowered pair hold $n(1+s)/2$ and the raised pair $n(1-s)/2$. The Fermi energy of a valley scales as its density to the power $2/3$, and the mean kinetic energy is $3/5$ of that Fermi energy. The energy density is therefore
\begin{equation}
u(s)=\frac{3nE_F}{10}\left[(1+s)^{5/3}+(1-s)^{5/3}\right]-ns\Delta .
\end{equation}
For small $s$ this becomes
\begin{equation}
u(s)=\frac{3nE_F}{5}+\frac{nE_F}{3}s^2-ns\Delta+O(s^4).
\end{equation}
The minimum lies at $s=3\Delta/(2E_F)$. There the transfer gains $ns\Delta$, and half of that gain is spent on kinetic energy. The net change is
\begin{equation}
\delta u=-\frac{3n\Delta^2}{4E_F}=-\frac{n\Xi_u^2\gamma^2}{12E_F}.
\end{equation}
Setting this equal to $\tfrac12\delta C_{44}\gamma^2$ gives the first result, which agrees with Problems 2 and 4.

Without the small-$s$ expansion, the condition $du/ds=0$ reads
\begin{equation}
(1+s)^{2/3}-(1-s)^{2/3}=\frac{2\Delta}{E_F}.
\end{equation}
The left side rises with $s$ and reaches $2^{2/3}$ at $s=1$. The raised valleys are then empty, at $\Delta=2^{-1/3}E_F$. Substituting $\Delta=\Xi_u\gamma_e/3$ gives the second result.

\subsection*{Problem 6. Renormalised acoustic branches}
For $\langle111\rangle$ valleys, find how repopulation changes the long-wavelength acoustic frequencies for wavevectors along $[110]$. The populations follow the local strain at each instant, at fixed temperature and fixed local $n$.

\textbf{Solution.} With $\rho$ the mass density and $q$ the wavenumber, each branch has $\rho\omega^2=Mq^2$, where
\begin{equation}
M_L=\frac{C_{11}+C_{12}+2C_{44}}{2},\qquad M_{[001]}=C_{44},\qquad M_{[1\bar10]}=\frac{C_{11}-C_{12}}{2}.
\end{equation}
The subscripts of the last two name the transverse polarisation.

The mirror planes $(001)$ and $(1\bar10)$ both contain the wavevector, so the three polarisations are normal modes by symmetry. A wave with unit polarisation $\mathbf a$ and direction $\hat{\mathbf q}$ has strain proportional to $\tfrac12(a_i\hat q_j+a_j\hat q_i)$. The modulus $M$ is twice $F_{\rm el}$ evaluated for this tensor.

The longitudinal mode has $e_{xx}=e_{yy}=\tfrac12$ and $\gamma_{xy}=1$. The $[001]$ mode has $\gamma_{yz}=\gamma_{zx}=1/\sqrt2$. The $[1\bar10]$ mode has $e_{xx}=-e_{yy}=\tfrac12$. Insertion into $F_{\rm el}$ gives the three moduli.

Repopulation changes both $M_L$ and $M_{[001]}$ by $\delta C_{44}$ and leaves $M_{[1\bar10]}$ unchanged. At fixed $q$ and $\rho$,
\begin{equation}
\frac{\omega}{\omega_0}=\sqrt{1+\frac{\delta M}{M}} .
\end{equation}

\subsection*{Problem 7. Heavily doped n-type germanium}
Apply the result to a model of n-type germanium with conduction electron density 3 × 10¹⁹ cm$^{-3}$, at 300 K and 77 K. The model assumes four $\langle111\rangle$ valleys, $\Xi_u=$ 16 eV and $m_d=$ 0.22 $m_e$ per valley, the same at both temperatures. The compiled elastic constants (Råsander 2015, temperature not stated) are $C_{11}=$ 129 GPa, $C_{12}=$ 48 GPa and $C_{44}=$ 67 GPa. They are taken as the values without the conduction electrons, at both temperatures.

\textbf{Solution.} In this model $C_{44}$ falls by 2.71 GPa at 300 K, which is 4.05 \% of its value.

With $\nu=4$ the Fermi energy is $E_F=$ 63.5 meV, against $k_BT=$ 25.9 meV at 300 K. Solving $n=N_c\mathcal F_{1/2}(\eta)$ at each temperature and inserting $D$ into $\delta C_{44}=-\Xi_u^2D/9$ gives:

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $\eta$ & $D$ (eV$^{-1}$\,cm$^{-3}$) & $-\delta C_{44}$ (GPa)\\
\hline
77 & 9.48 & 7.02 × 10²⁰ & 3.20\\
300 & 2.05 & 5.95 × 10²⁰ & 2.71
\end{tabular}
\end{center}

The degenerate formula gives a reduction of 3.23 GPa, and the classical formula at 300 K gives 5.29 GPa. At 300 K the full result is smaller than both. At 77 K it lies below the degenerate value by 0.94 \%.

At 300 K the frequency of the $[001]$-polarised branch along $[110]$ falls by 2.04 \%, and that of the longitudinal branch by 0.876 \%. The $[1\bar10]$-polarised branch keeps its frequency. The anisotropy ratio $2C_{44}/(C_{11}-C_{12})$ drops from 1.65 to 1.59.

At $T=0$ the raised valleys of the model would empty at the shear $\gamma_e=$ 0.945 \%. The elastic constants above are the limit of small strain.